# Etching silica by bifluoride attack on adsorbed HF: rate and order: test program

```python
# Result under test: silica etching by bifluoride attack on Langmuir-adsorbed HF,
#   v = Omega * N_s * k * b * K h / (1 + K h),
#   order in h along a path = 1 - theta + (d ln b / d ln h) on that path.
# h, b: concentrations of molecular HF and of HF2- (mol/L); theta: coverage;
# K = ka/kd: adsorption constant; k: attack constant; N_s: sites per area;
# Omega: oxide volume per Si; K1: acid constant of HF; K2: HF + F- <-> HF2-.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K, k = 1.0, 20.0                    # L/mol, L/(mol s): round model values
K1, K2 = 7.0e-4, 4.0                # mol/L, L/mol: rough values
SITES = 5.0e18                      # 1/m^2, rough
DENSITY, MOLAR_MASS = 2200.0, 0.060084   # kg/m^3 (rough), kg/mol
T = 298.15                          # K
B_FIXED = 0.2                       # mol/L
H_SERIES = [0.2, 0.5, 1.0, 2.0, 3.0]
FAST = 1.0e7                        # 1/s, desorption in the Langmuir limit
omega = MOLAR_MASS / (DENSITY * const.N_A)
layer_nm = omega * SITES * 1e9


def langmuir(h):
    return K * h / (1 + K * h)


def nm_per_min(turnover):
    return turnover * layer_nm * 60


def lattice_turnover(h, b, kd, n=5):
    """Removals per site and second from the full configuration generator."""
    size = 2**n
    gen = np.zeros((size, size))
    for s in range(size):
        for i in range(n):
            occupied = (s >> i) & 1
            rate = (kd + k * b) if occupied else K * kd * h
            gen[s, s ^ (1 << i)] += rate / kd
            gen[s, s] -= rate / kd
    a = gen.T.copy()
    a[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    prob = np.linalg.solve(a, rhs)
    mean_occ = sum(prob[s] * bin(s).count("1") for s in range(size)) / n
    return k * b * mean_occ


def speciate(total, closure, k1=K1, k3=0.0):
    """Solve fluoride balance plus one closing condition for (h, F, b, H)."""
    def species(h):
        f = (total - h) / (1 + 2 * K2 * h + 3 * k3 * K2 * h * h)
        b = K2 * h * f
        return h, f, b, k1 * h / f, k3 * h * b
    root = brentq(lambda h: closure(*species(h)), 1e-10 * total,
                  total * (1 - 1e-10), xtol=1e-15, rtol=1e-13)
    return species(root)[:4]


def neutral(salt):
    return lambda h, f, b, hyd, tri: salt + hyd - f - b - tri


def recipe(h, b):
    f = b / (K2 * h)
    hyd = K1 * h / f
    return h + b + hyd, f + b - hyd      # formal HF, formal NH4F


# --- steady state with finite desorption speed, from the generator
kd, h0, b0, eps = 15.0, 1.0, B_FIXED, 1e-3
kappa = k * b0 / kd
theta0 = K * h0 / (1 + K * h0 + kappa)
chi0 = kappa / (1 + K * h0 + kappa)
assert abs(lattice_turnover(h0, b0, kd) / (k * b0 * theta0) - 1) < 1e-10
up, dn = np.exp(eps), np.exp(-eps)
order_h = np.log(lattice_turnover(h0 * up, b0, kd)
                 / lattice_turnover(h0 * dn, b0, kd)) / (2 * eps)
order_b = np.log(lattice_turnover(h0, b0 * up, kd)
                 / lattice_turnover(h0, b0 * dn, kd)) / (2 * eps)
assert abs(order_h - (1 - theta0)) < 1e-5
assert abs(order_b - (1 - chi0)) < 1e-5

# --- reciprocal plot: straight, with intercept/slope = K/(1+kappa)
x = np.array([1 / h for h in H_SERIES])
y = np.array([1 / lattice_turnover(h, b0, kd) for h in H_SERIES])
slope, intercept = np.polyfit(x, y, 1)
assert np.max(np.abs(slope * x + intercept - y)) < 1e-10
K_plot = intercept / slope
assert abs(K_plot - K / (1 + kappa)) < 1e-8

# --- columns dissolving unit by unit, random waiting times
rng = np.random.default_rng(4)
columns, units = 200, 1000
clock = np.zeros(columns * units)
alive = np.arange(clock.size)
while alive.size:
    clock[alive] += rng.exponential(1 / (K * kd * h0), alive.size)
    clock[alive] += rng.exponential(1 / (kd + k * b0), alive.size)
    alive = alive[rng.random(alive.size) > k * b0 / (kd + k * b0)]
column_time = clock.reshape(columns, units).sum(axis=1)
unit_height = MOLAR_MASS / DENSITY / const.N_A * SITES
v_sim = np.mean(units * unit_height / column_time) * 1e9 * 60
v_formula = nm_per_min(k * b0 * theta0)
assert abs(v_sim / v_formula - 1) < 0.012      # sampling noise about 0.2 %

# --- orders along solution paths, from numerical speciation


def path_order(total, closure):
    pts = [speciate(total * s, closure) for s in (dn, 1.0, up)]
    r = [lattice_turnover(p[0], p[2], FAST) for p in (pts[0], pts[2])]
    return np.log(r[1] / r[0]) / np.log(pts[2][0] / pts[0][0]), pts[1], r


n_pure, pure, r_pure = path_order(1.0, neutral(0.0))
phi = K2 * pure[0] / (1 + K2 * pure[0])
assert abs(n_pure - (2.5 - langmuir(pure[0]) - phi / 2)) < 2e-5
assert abs(pure[3]**2 / (K1 * pure[0] * (1 + K2 * pure[0])) - 1) < 1e-8
n_formal = np.log(r_pure[1] / r_pure[0]) / (2 * eps)
n_ph, at_ph, _ = path_order(1.0, lambda h, f, b, hyd, tri: hyd - 1e-3)
assert abs(n_ph - (3 - langmuir(at_ph[0]))) < 2e-5
n_f, at_f, _ = path_order(1.0, lambda h, f, b, hyd, tri: 0.05 - f)
assert abs(n_f - (2 - langmuir(at_f[0]))) < 2e-5
for tot, limit in ((1e-7, 2.5), (1e5, 1.0)):   # pure-HF formula at its ends
    hh = speciate(tot, neutral(0.0))[0] if tot > 1 else tot
    pp = K2 * hh / (1 + K2 * hh)
    assert abs(2.5 - langmuir(hh) - pp / 2 - limit) < 1e-3

# --- the bath series at fixed bifluoride
rows = []
for h in H_SERIES:
    acid, salt = recipe(h, B_FIXED)
    assert salt > 0
    sol = speciate(acid + salt, neutral(salt))
    assert abs(sol[0] / h - 1) < 1e-8 and abs(sol[2] / B_FIXED - 1) < 1e-8
    ends = []
    for s in (dn, up):
        a2, s2 = recipe(h * s, B_FIXED)
        p = speciate(a2 + s2, neutral(s2))
        ends.append(lattice_turnover(p[0], p[2], FAST))
    local = np.log(ends[1] / ends[0]) / (2 * eps)
    assert abs(local - (1 - langmuir(h))) < 2e-5
    rate = nm_per_min(lattice_turnover(sol[0], sol[2], FAST))
    rows.append((h, acid, salt, sol[3], langmuir(h), local, rate))
lo, hi = H_SERIES[0], H_SERIES[-1]
span = np.log(hi / lo)
mean_order = np.log(rows[-1][-1] / rows[0][-1]) / span
assert abs(mean_order - (1 - np.log((1 + K * hi) / (1 + K * lo)) / span)) < 1e-6

# --- neglected effects: turnover at the nominal h of each recipe
K3, KM_RATIO = 0.5, 0.02            # trial: H2F3- constant (L/mol), k_HF/k
FILM, DIFF, EA = 50e-6, 1.5e-9, 0.35     # m, m^2/s, eV: rough


def ideal(h):
    return k * B_FIXED * langmuir(h)


def with_activity(h):
    acid, salt = recipe(h, B_FIXED)
    k1 = K1
    for _ in range(40):
        p = speciate(acid + salt, neutral(salt), k1=k1)
        ionic = salt + p[3]
        root = np.sqrt(ionic)
        gamma = 10**(-0.509 * (root / (1 + root) - 0.3 * ionic))
        k1 = K1 / gamma**2
    return k * p[2] * langmuir(p[0])


def with_trimer(h):
    acid, salt = recipe(h, B_FIXED)
    p = speciate(acid + salt, neutral(salt), k3=K3)
    return k * p[2] * langmuir(p[0])


def with_molecular(h):
    return langmuir(h) * k * (B_FIXED + KM_RATIO * h)


def with_blocking(h):
    return k * B_FIXED * K * h / (1 + K * h + K * B_FIXED)


def with_spread(h):
    z, w = np.polynomial.hermite_e.hermegauss(40)
    kk = K * np.exp(z)
    return k * B_FIXED * np.sum(w * kk * h / (1 + kk * h)) / np.sum(w)


def with_film(h):
    drain = 3 * SITES * k * langmuir(h) * FILM / (const.N_A * DIFF * 1000)
    return ideal(h) / (1 + drain)


kB_eV = const.k / const.e
warm = np.exp(EA / kB_eV * (1 / T - 1 / (T + 1)))


def with_warm_end(h):
    return ideal(h) * (warm if h == hi else 1.0)


kd_min = k * B_FIXED * 0.95 / (0.05 * (1 + K * lo))
assert abs(lattice_turnover(lo, B_FIXED, kd_min) / ideal(lo) - 0.95) < 1e-9


def with_slow_desorption(h):
    return lattice_turnover(h, B_FIXED, kd_min)


effects = [("ionic activities (Davies)", with_activity),
           ("inert H2F3-", with_trimer),
           ("attack by second HF", with_molecular),
           ("bifluoride blocks sites", with_blocking),
           ("energy spread of 1 kT", with_spread),
           ("diffusion film, no re-equilibration in it", with_film),
           ("last bath 1 K warmer", with_warm_end),
           ("desorption at its least value", with_slow_desorption)]

print(f"K = {K:.1f} L/mol, k = {k:.0f} L/(mol s), T = {T:.2f} K")
print(f"K1 = {K1:.1e} mol/L, K2 = {K2:.1f} L/mol")
print(f"site density = {SITES*1e-18:.1f} per nm^2")
print(f"oxide density = {DENSITY/1000:.1f} g/cm^3")
print(f"molar mass of SiO2 = {MOLAR_MASS*1000:.3f} g/mol")
print(f"oxide volume per Si = {omega*1e27:.5f} nm^3")
print(f"depth per removal per site = {layer_nm:.4f} nm")
print(f"Finite-desorption test: kd = {kd:.0f} 1/s, h = {h0:.1f}, b = {b0:.1f} mol/L")
print(f"  kappa = {kappa:.4f}, theta = {theta0:.4f}, chi = {chi0:.4f}")
print(f"  order in HF = {order_h:.4f}, order in HF2- = {order_b:.4f}")
print(f"  K read from reciprocal plot = {K_plot:.4f} L/mol")
print(f"  velocity: formula {v_formula:.2f}, simulated {v_sim:.2f} nm/min")
print(f"Bath series at HF2- = {B_FIXED:.1f} mol/L (concentrations in mol/L)")
print("  h | formal HF | NH4F | H+ | theta | order | nm/min")
for r in rows:
    print(f"  {r[0]:.1f} | {r[1]:.4f} | {r[2]:.4f} | {r[3]:.5f} | "
          f"{r[4]:.4f} | {r[5]:.4f} | {r[6]:.2f}")
print(f"plateau rate at full coverage = {nm_per_min(k*B_FIXED):.2f} nm/min")
print(f"mean order over the series = {mean_order:.4f}")
print("Other paths, total fluoride 1.0 mol/L")
print(f"  HF in water: h = {pure[0]:.4f}, HF2- = {pure[2]:.5f}, "
      f"H+ = {pure[3]:.5f} mol/L")
print(f"  HF in water: theta = {langmuir(pure[0]):.4f}, phi = {phi:.4f}")
print(f"  HF in water: order in h = {n_pure:.4f}, in formal HF = {n_formal:.4f}")
print(f"  fixed H+ 0.001 mol/L: h = {at_ph[0]:.4f} mol/L, order = {n_ph:.4f}")
print(f"  fixed F- 0.05 mol/L: h = {at_f[0]:.4f} mol/L, order = {n_f:.4f}")
print(f"Trial values: H2F3- constant {K3:.1f} L/mol, k_HF/k = {KM_RATIO:.2f}")
print(f"  film {FILM*1e6:.0f} um, diffusivity {DIFF*1e4:.1e} cm^2/s, "
      f"barrier {EA:.2f} eV")
print(f"least kd for 5 % error at h = {lo:.1f} mol/L: {kd_min:.1f} 1/s")
print("Neglected effect: rate change first bath, last bath; mean order")
for name, fn in effects:
    r1, r2 = fn(lo), fn(hi)
    print(f"  {name}: {100*(r1/ideal(lo)-1):+.1f} %, "
          f"{100*(r2/ideal(hi)-1):+.1f} %; {np.log(r2/r1)/span:.3f}")
print("finished without a failed check")
```

Running it gives:

```
K = 1.0 L/mol, k = 20 L/(mol s), T = 298.15 K
K1 = 7.0e-04 mol/L, K2 = 4.0 L/mol
site density = 5.0 per nm^2
oxide density = 2.2 g/cm^3
molar mass of SiO2 = 60.084 g/mol
oxide volume per Si = 0.04535 nm^3
depth per removal per site = 0.2268 nm
Finite-desorption test: kd = 15 1/s, h = 1.0, b = 0.2 mol/L
  kappa = 0.2667, theta = 0.4412, chi = 0.1176
  order in HF = 0.5588, order in HF2- = 0.8824
  K read from reciprocal plot = 0.7895 L/mol
  velocity: formula 24.01, simulated 24.06 nm/min
Bath series at HF2- = 0.2 mol/L (concentrations in mol/L)
  h | formal HF | NH4F | H+ | theta | order | nm/min
  0.2 | 0.4006 | 0.4494 | 0.00056 | 0.1667 | 0.8333 | 9.07
  0.5 | 0.7035 | 0.2965 | 0.00350 | 0.3333 | 0.6667 | 18.14
  1.0 | 1.2140 | 0.2360 | 0.01400 | 0.5000 | 0.5000 | 27.21
  2.0 | 2.2560 | 0.1690 | 0.05600 | 0.6667 | 0.3333 | 36.28
  3.0 | 3.3260 | 0.0907 | 0.12600 | 0.7500 | 0.2500 | 40.82
plateau rate at full coverage = 54.42 nm/min
mean order over the series = 0.5554
Other paths, total fluoride 1.0 mol/L
  HF in water: h = 0.9037, HF2- = 0.04232, H+ = 0.05403 mol/L
  HF in water: theta = 0.4747, phi = 0.7833
  HF in water: order in h = 1.6337, in formal HF = 1.6357
  fixed H+ 0.001 mol/L: h = 0.2972 mol/L, order = 2.7709
  fixed F- 0.05 mol/L: h = 0.6786 mol/L, order = 1.5957
Trial values: H2F3- constant 0.5 L/mol, k_HF/k = 0.02
  film 50 um, diffusivity 1.5e-05 cm^2/s, barrier 0.35 eV
least kd for 5 % error at h = 0.2 mol/L: 63.3 1/s
Neglected effect: rate change first bath, last bath; mean order
  ionic activities (Davies): -0.2 %, +22.0 %; 0.630
  inert H2F3-: -14.9 %, -45.2 %; 0.393
  attack by second HF: +2.0 %, +30.0 %; 0.645
  bifluoride blocks sites: -14.3 %, -4.8 %; 0.594
  energy spread of 1 kT: +23.4 %, -4.8 %; 0.460
  diffusion film, no re-equilibration in it: -0.3 %, -1.2 %; 0.552
  last bath 1 K warmer: +0.0 %, +4.7 %; 0.572
  desorption at its least value: -5.0 %, -1.6 %; 0.569
finished without a failed check
```
